# Tunnel splitting of a double well from one well's midpoint slope: a program that tests the result

```python
# Result under test: a symmetric double well with a flat central barrier has
#   splitting = (2 hbar^2/m_b) psi0(0) psi0'(0)   to leading order in tunnelling.
# psi0: normalized state of ONE well, the other filled with barrier material;
# x = 0: barrier midpoint; m_b, m_w: barrier and well masses (electron masses);
# V0: barrier height; w, b: well and barrier widths. Units inside: eV and nm.
# Grid diagonalization is compared with the formula and with matching roots.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

HB2 = const.hbar**2 / (const.m_e * const.e) * 1e18   # hbar^2/m_e in eV nm^2
V0, m_w, m_b = 0.23, 0.067, 0.092
w, b = 7.0, 4.0


def grid_states(wells, count, per_nm=20, field=0.0, parabolic=False):
    """Lowest states of the flux-conserving finite-difference Hamiltonian."""
    step, n = 1.0 / per_nm, 80 * per_nm
    nodes = (np.arange(1, n) - n // 2) * step
    cells = (np.arange(n) + 0.5 - n // 2) * step
    potential, mass = np.full(n, V0), np.full(n, m_b)
    for left, right in wells:
        inside = (cells > left) & (cells < right)
        mass[inside] = m_w
        scaled = (2 * cells[inside] - left - right) / (right - left)
        potential[inside] = V0 * scaled**2 if parabolic else 0.0
    hop = HB2 / (2 * mass * step**2)
    diagonal = hop[:-1] + hop[1:] + (potential[:-1] + potential[1:]) / 2
    diagonal = diagonal + field * nodes
    energy, vectors = eigh_tridiagonal(diagonal, -hop[1:-1], select='i',
                                       select_range=(0, count - 1))
    return energy, vectors / np.sqrt(step), nodes


def double(barrier_width):
    edge = barrier_width / 2
    return [(-edge - w, -edge), (edge, edge + w)]


def grid_levels(wells, count):
    """Remove the leading step-squared error with two grids."""
    coarse = grid_states(wells, count, 20)[0]
    fine = grid_states(wells, count, 40)[0]
    return (4 * fine - coarse) / 3


def value_and_slope(psi, nodes):
    i = int(np.argmin(abs(nodes)))
    return psi[i], (psi[i + 1] - psi[i - 1]) / (nodes[i + 1] - nodes[i - 1])


def midpoint_splitting(psi, nodes):
    value, slope = value_and_slope(psi, nodes)
    return 2 * HB2 / m_b * value * slope


def waves(E, height=V0, gaps=None):
    """Well wavenumber, barrier decay constant and interface phase."""
    mw, mb = m_w, m_b
    if gaps is not None:
        mw = m_w * (1 + E / gaps[0])
        mb = m_b * (1 - (height - E) / gaps[1])
    k = np.sqrt(2 * mw * E / HB2)
    kappa = np.sqrt(2 * mb * (height - E) / HB2)
    return k, kappa, np.arctan(kappa * mw / (mb * k))


def matched_level(sign, barrier=b, width=w, bracket=(0.001, 0.12),
                  height=V0, gaps=None):
    """sign = -1 even, +1 odd, 0 isolated well."""
    def mismatch(E):
        k, kappa, phase = waves(E, height, gaps)
        return (np.sin(k * width - 2 * phase)
                - sign * np.exp(-kappa * barrier) * np.sin(k * width))
    return brentq(mismatch, *bracket, xtol=1e-15, rtol=1e-14)


def matched_splitting(barrier=b, **options):
    return (matched_level(1, barrier, **options)
            - matched_level(-1, barrier, **options))


# Isolated ground state in closed form
E0 = matched_level(0)
k, kappa, phase = waves(E0)
edge_density = np.cos(k * w / 2)**2 / (
    w / 2 + np.sin(k * w) / (2 * k) + np.cos(k * w / 2)**2 / kappa)


def formula_splitting(barrier):
    return 2 * HB2 * kappa / m_b * edge_density * np.exp(-kappa * barrier)


delta = formula_splitting(b)
psi_mid = np.sqrt(edge_density) * np.exp(-kappa * b / 2)
slope_mid = kappa * psi_mid

# Grid solution of one well: energy, midpoint value and slope
iso_E, iso_psi, x = grid_states([(b / 2, b / 2 + w)], 2)
psi0 = iso_psi[:, 0] * np.sign(iso_psi[np.argmin(abs(x)), 0])
grid_value, grid_slope = value_and_slope(psi0, x)
assert abs(grid_levels([(b / 2, b / 2 + w)], 1)[0] - E0) < 1e-6
assert abs(grid_value / psi_mid - 1) < 2e-3
assert abs(grid_slope / slope_mid - 1) < 2e-3

# Grid levels of the double well against the matching condition
levels = grid_levels(double(b), 4)
E_even, E_odd = matched_level(-1), matched_level(1)
exact = E_odd - E_even
assert np.allclose(levels[:2], [E_even, E_odd], rtol=0, atol=1e-6)
assert abs(delta / (levels[1] - levels[0]) - 1) < 0.01

# Exact midpoint identity and quality of the combination of isolated states
pair_E, pair, x = grid_states(double(b), 2)
even = pair[:, 0] * np.sign(value_and_slope(pair[:, 0], x)[0])
odd = pair[:, 1] * np.sign(value_and_slope(pair[:, 1], x)[1])
step = x[1] - x[0]
half_overlap = np.sum((even * odd)[x > step / 2]) * step
even_value = value_and_slope(even, x)[0]
odd_slope = value_and_slope(odd, x)[1]
identity = HB2 / (2 * m_b) * even_value * odd_slope / half_overlap
assert abs(identity / (pair_E[1] - pair_E[0]) - 1) < 1e-3
localized = np.sum(psi0 * (even + odd) / np.sqrt(2)) * step
assert localized**2 > 0.995

# Series inversion: first, second and third order in the tunnel coupling
mp.mp.dps = 30


def scaled_reflection(E):
    q = mp.sqrt(2 * m_w * E / HB2)
    decay = mp.sqrt(2 * m_b * (V0 - E) / HB2)
    angle = mp.atan(decay * m_w / (m_b * q))
    return mp.sin(q * w - 2 * angle) / mp.sin(q * w) * mp.exp(decay * b)


d1, d2, d3 = [mp.diff(scaled_reflection, mp.mpf(E0), n) for n in (1, 2, 3)]
mean_series = float(-d2 / (2 * d1**3))
relative_series = float(d2**2 / (2 * d1**4) - d3 / (6 * d1**3))
mean_exact = (E_even + E_odd) / 2 - E0
relative_exact = exact / delta - 1
growth = m_b * b / (HB2 * kappa)
assert abs(float(2 / d1) / delta - 1) < 1e-8
assert abs(mean_exact - mean_series) < 0.02 * growth * (delta / 2)**2
assert abs(relative_exact - relative_series) < 0.1 * (growth * delta / 2)**2

# Barrier-width scan; direct diagonalization checks two further widths
scan = [(width, formula_splitting(width), matched_splitting(width))
        for width in (1.0, 2.0, 3.0, 4.0, 6.0, 8.0)]
for width, estimate, reference in scan:
    if width >= 4:
        assert abs(estimate / reference - 1) < 0.01
for width in (2.0, 8.0):
    pair_levels = grid_levels(double(width), 2)
    assert abs(pair_levels[1] - pair_levels[0]
               - matched_splitting(width)) < 1e-6

# Excited pair, at the example barrier and at a thicker one
excited = []
for width in (4.0, 8.0):
    _, one_psi, nodes = grid_states([(width / 2, width / 2 + w)], 2)
    four = grid_levels(double(width), 4)
    excited.append((width, midpoint_splitting(one_psi[:, 1], nodes),
                    four[3] - four[2]))
assert abs(excited[1][1] / excited[1][2] - 1) < 0.05

# Parabolic wells test the independence from the well shape
_, bowl_psi, nodes = grid_states([(b / 2, b / 2 + w)], 1, parabolic=True)
bowl_E = grid_states(double(b), 2, parabolic=True)[0]
bowl_formula = midpoint_splitting(bowl_psi[:, 0], nodes)
bowl_exact = bowl_E[1] - bowl_E[0]
assert abs(bowl_formula / bowl_exact - 1) < 0.03

# Neglected effects: asymmetry and electric field
extra = 0.3
detuning = E0 - matched_level(0, width=w + extra)
uneven = grid_levels([(-b / 2 - w - extra, -b / 2), (b / 2, b / 2 + w)], 2)
uneven_split = uneven[1] - uneven[0]
two_level = np.hypot(delta, detuning)
assert abs(uneven_split / two_level - 1) < 0.05
field = delta / (w + b)
tilted = grid_states(double(b), 2, field=field)[0]
tilted_split = tilted[1] - tilted[0]
assert abs(tilted_split / (np.sqrt(2) * delta) - 1) < 0.03

# Neglected effects: band structure, collisions, temperature and charge
gaps = (1.5, 1.9)
nonparabolic = matched_splitting(gaps=gaps)
sheet_density = 1e11                                  # cm^-2 in each well
fermi = np.pi * HB2 * sheet_density * 1e-14 / m_w
barrier_drop = fermi * (1 - m_w / m_b)
inplane_split = matched_splitting(height=V0 - barrier_drop)
permittivity = 12.9
# Centre to edge of a well, for zero field at its centre. With an undoped flat
# central barrier the field vanishes in that barrier instead, and the potential
# energy changes by four times this value across each well.
bending = (const.e * sheet_density * 1e4 * w * 1e-9
           / (8 * permittivity * const.epsilon_0))
mobilities = ((4, 1e5), (300, 8e3))                   # K, cm^2/Vs
transfer_time = np.pi * const.hbar / (delta * const.e) * 1e12

print(f"V0 = {V0} eV; m_w = {m_w}, m_b = {m_b} electron masses")
print(f"well width = {w} nm; barrier width = {b} nm")
print(f"hbar^2/m_e = {HB2:.6f} eV nm^2")
print(f"isolated level E0 = {E0*1e3:.4f} meV")
print(f"k = {k:.5f} 1/nm; kappa = {kappa:.5f} 1/nm")
print(f"interface phase = {phase:.5f} rad")
print(f"edge density psi0(b/2)^2 = {edge_density:.6f} 1/nm")
print(f"exp(-kappa b) = {np.exp(-kappa*b):.6f}")
print(f"psi0(0) = {psi_mid:.6f} nm^-1/2")
print(f"psi0'(0) = {slope_mid:.6f} nm^-3/2")
print(f"splitting, midpoint formula = {delta*1e3:.5f} meV")
print(f"splitting, matching roots = {exact*1e3:.5f} meV")
print(f"splitting, grid = {(levels[1]-levels[0])*1e3:.5f} meV")
print(f"even level = {E_even*1e3:.5f} meV")
print(f"odd level = {E_odd*1e3:.5f} meV")
print(f"formula splitting = {delta*const.e/const.h*1e-12:.4f} THz")
print(f"well-to-well transfer time = {transfer_time:.4f} ps")
print(f"even value/(sqrt2 psi0(0)) = {even_value/np.sqrt(2)/grid_value:.5f}")
print(f"odd slope/(sqrt2 psi0'(0)) = {odd_slope/np.sqrt(2)/grid_slope:.5f}")
print(f"half-line overlap = {half_overlap:.6f}")
print(f"localized-state weight = {localized**2:.6f}")
print(f"mean shift, exact = {mean_exact*1e6:.3f} microeV")
print(f"mean shift, series = {mean_series*1e6:.3f} microeV")
print(f"relative correction, exact = {relative_exact:.3e}")
print(f"relative correction, series = {relative_series:.3e}")
print("barrier nm | formula meV | exact meV | formula error %")
for width, estimate, reference in scan:
    print(f"{width:.0f} | {estimate*1e3:.5f} | {reference*1e3:.5f} | "
          f"{100*(estimate/reference-1):.4f}")
print(f"isolated excited level = {iso_E[1]*1e3:.2f} meV")
for width, estimate, reference in excited:
    print(f"excited pair, b={width:.0f} nm: formula {estimate*1e3:.3f}, "
          f"grid {reference*1e3:.3f} meV")
print(f"parabolic wells: formula {bowl_formula*1e3:.4f}, "
      f"grid {bowl_exact*1e3:.4f} meV")
print(f"rough gaps: well {gaps[0]} eV, barrier {gaps[1]} eV")
print(f"splitting with nonparabolicity = {nonparabolic*1e3:.3f} meV")
print(f"width difference {extra} nm: detuning {detuning*1e3:.3f} meV")
print(f"uneven wells: grid {uneven_split*1e3:.3f}, "
      f"two-level {two_level*1e3:.3f} meV")
print(f"field for detuning = splitting: {field*1e4:.3f} kV/cm")
print(f"splitting in that field, grid = {tilted_split*1e3:.3f} meV")
for temperature, mobility in mobilities:
    lifetime = m_w * const.m_e * mobility * 1e-4 / const.e
    broadening = const.hbar / lifetime / const.e
    thermal = const.k * temperature / const.e
    print(f"{temperature} K, mobility {mobility:.0f} cm2/Vs: "
          f"hbar/tau {broadening*1e3:.3f}, kT {thermal*1e3:.3f} meV")
print(f"density per well = {sheet_density:.1e} cm^-2")
print(f"relative permittivity = {permittivity}")
print(f"half-well bending, zero field at well centre = {bending*1e3:.3f} meV")
print(f"isolated-well Fermi energy = {fermi*1e3:.3f} meV")
print(f"in-plane barrier reduction = {barrier_drop*1e3:.3f} meV")
print(f"splitting at isolated-well Fermi wavevector = {inplane_split*1e3:.4f} meV")
print("all good")
```

Printed output:

```
V0 = 0.23 eV; m_w = 0.067, m_b = 0.092 electron masses
well width = 7.0 nm; barrier width = 4.0 nm
hbar^2/m_e = 0.076200 eV nm^2
isolated level E0 = 48.7461 meV
k = 0.29278 1/nm; kappa = 0.66157 1/nm
interface phase = 1.02474 rad
edge density psi0(b/2)^2 = 0.049727 1/nm
exp(-kappa b) = 0.070914
psi0(0) = 0.059383 nm^-1/2
psi0'(0) = 0.039286 nm^-3/2
splitting, midpoint formula = 3.86456 meV
splitting, matching roots = 3.86348 meV
splitting, grid = 3.86348 meV
even level = 46.81921 meV
odd level = 50.68268 meV
formula splitting = 0.9344 THz
well-to-well transfer time = 0.5351 ps
even value/(sqrt2 psi0(0)) = 0.99446
odd slope/(sqrt2 psi0'(0)) = 0.99936
half-line overlap = 0.497055
localized-state weight = 0.999653
mean shift, exact = 4.822 microeV
mean shift, series = 4.842 microeV
relative correction, exact = -2.810e-04
relative correction, series = -2.810e-04
barrier nm | formula meV | exact meV | formula error %
1 | 28.12221 | 27.80394 | 1.1447
2 | 14.51219 | 14.45571 | 0.3907
3 | 7.48888 | 7.48050 | 0.1120
4 | 3.86456 | 3.86348 | 0.0281
6 | 1.02912 | 1.02911 | 0.0010
8 | 0.27405 | 0.27405 | -0.0001
isolated excited level = 182.37 meV
excited pair, b=4 nm: formula 18.351, grid 19.942 meV
excited pair, b=8 nm: formula 4.726, grid 4.786 meV
parabolic wells: formula 3.4599, grid 3.4629 meV
rough gaps: well 1.5 eV, barrier 1.9 eV
splitting with nonparabolicity = 4.246 meV
width difference 0.3 nm: detuning 2.590 meV
uneven wells: grid 4.509, two-level 4.652 meV
field for detuning = splitting: 3.513 kV/cm
splitting in that field, grid = 5.462 meV
4 K, mobility 100000 cm2/Vs: hbar/tau 0.173, kT 0.345 meV
300 K, mobility 8000 cm2/Vs: hbar/tau 2.160, kT 25.852 meV
density per well = 1.0e+11 cm^-2
relative permittivity = 12.9
half-well bending, zero field at well centre = 1.227 meV
isolated-well Fermi energy = 3.573 meV
in-plane barrier reduction = 0.971 meV
splitting at isolated-well Fermi wavevector = 3.8859 meV
all good
```
